# Why the 45° projection of a phase-sensitive J-resolved spectrum vanishes: verification in Python

```python
"""Result under test: the 45 degree projection
    P(nu) = integral S(nu1, nu + nu1) d nu1
of a phase-sensitive J-resolved spectrum S is zero for every nu, because the
signal s(t1, t2) exists only for t1 >= 0 and t2 >= 0, while the projection is
the Fourier transform of the section t1 = -t2.
Symbols: amp = line amplitudes, shift = chemical shifts (Hz), split =
displacements from the multiplet centre (Hz), r1 and r2 = decay rates (1/s)
in t1 and t2. Model: A3X system, amplitudes in units of one proton.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import ellipk

PI = np.pi
shift_A, shift_X, J, R = -100.0, 100.0, 7.0, 3.0
amp = np.array([1.5, 1.5, 1/8, 3/8, 3/8, 1/8])
shift = np.array([shift_A]*2 + [shift_X]*4)
split = J*np.array([-0.5, 0.5, -1.5, -0.5, 0.5, 1.5])
all_lines = (amp, shift, split)
A_lines = (amp[:2], shift[:2], split[:2])
singlet = (np.array([1.0]), np.array([0.0]), np.array([0.0]))


def signal(t1, t2, lines, r1, r2):
    return sum(a*np.exp((2j*PI*d - r1)*t1 + (2j*PI*(o + d) - r2)*t2)
               for a, o, d in zip(*lines))


def twist(n1, n2, lines, r1=R, r2=R):
    return sum(a/((r1 + 2j*PI*(n1 - d))*(r2 + 2j*PI*(n2 - o - d)))
               for a, o, d in zip(*lines))


def two_sided(n1, n2, lines, r1=R, r2=R):
    """Spectrum when the signal is also known for t1 < 0."""
    return sum(a*2*r1/(r1**2 + (2*PI*(n1 - d))**2)
               / (r2 + 2j*PI*(n2 - o - d)) for a, o, d in zip(*lines))


# Infinite line mapped to a finite angle; midpoint rule converges quickly.
M = 100000
angle = -PI/2 + (np.arange(M) + 0.5)*PI/M
node = 30*np.tan(angle)
weight = 30*PI/M/np.cos(angle)**2


def project(spectrum, nu, direction=1):
    return np.sum(weight*spectrum(node, nu + direction*node))


def gauss(n, upper):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1)*upper/2, w*upper/2


# Signal from the four-spin density matrix (spin X first, then three A).
sx = np.array([[0, 1], [1, 0]])/2
sy = np.array([[0, -1j], [1j, 0]])/2
sz = np.diag([0.5, -0.5])


def embed(op, place):
    out = np.eye(1)
    for k in range(4):
        out = np.kron(out, op if k == place else np.eye(2))
    return out


Fx = sum(embed(sx, k) for k in range(4))
Fy = sum(embed(sy, k) for k in range(4))
mz = [np.diag(embed(sz, k)) for k in range(4)]
mA = mz[1] + mz[2] + mz[3]
energy = shift_X*mz[0] + shift_A*mA + J*mz[0]*mA
pulse = expm(-1j*PI*Fx)
spin_error = 0.0
for t1, t2 in [(0.0, 0.013), (0.037, 0.0), (0.081, 0.029), (0.213, 0.117)]:
    half = np.diag(np.exp(-2j*PI*energy*t1/2))
    last = np.diag(np.exp(-2j*PI*energy*t2))
    V = last @ half @ pulse @ half
    simulated = np.trace(V @ Fx @ V.conj().T @ (Fx + 1j*Fy))/4
    spin_error = max(spin_error,
                     abs(simulated - signal(t1, t2, all_lines, 0, 0)))
assert spin_error < 1e-10

# Spectrum of the A multiplet from a double time integral.
ta, wa = gauss(600, 8.0)
tb, wb = gauss(600, 8.0)
sA = signal(ta[:, None], tb[None, :], A_lines, R, R)
for n1, n2 in [(2.0, -97.0), (-3.5, -103.0), (6.0, -99.0)]:
    direct = (wa*np.exp(-2j*PI*n1*ta)) @ sA @ (wb*np.exp(-2j*PI*n2*tb))
    assert abs(direct - twist(n1, n2, A_lines)) < 1e-8

# Slice theorem: the ridge is the transform over tau = t1 + t2 of g(tau).
nu_test = -98.7
tau, wtau = gauss(600, 12.0)
u, wu = gauss(200, 1.0)
t2_grid = tau[:, None]*u[None, :]
inner = signal(tau[:, None] - t2_grid, t2_grid, A_lines, R, R)
g = tau*((inner*np.exp(-2j*PI*nu_test*t2_grid)) @ wu)
for n1 in (-5.0, 0.4, 3.5):
    ridge = np.sum(wtau*g*np.exp(-2j*PI*n1*tau))
    assert abs(ridge - twist(n1, nu_test + n1, A_lines)) < 1e-8

# Vanishing projection, for equal and unequal decay rates.
scan = np.append(np.linspace(-150, 150, 31), [-98.7, 101.3])
largest = max(abs(project(lambda x, y: twist(x, y, all_lines), nu))
              for nu in scan)
largest_unequal = max(
    abs(project(lambda x, y: twist(x, y, all_lines, 2.0, 4.0), nu))
    for nu in scan)
assert largest < 1e-8 and largest_unequal < 1e-8

# Other diagonal: doubled splittings. Two-sided data: decoupled lines.
for nu in (-107.0, -100.0, -93.0, 79.0, 100.0, 107.0):
    other = project(lambda x, y: twist(x, y, all_lines, 2.0, 4.0), nu, -1)
    expected = np.sum(amp/(6.0 + 2j*PI*(nu - shift - 2*split)))
    assert abs(other - expected) < 1e-8
    decoupled = project(lambda x, y: two_sided(x, y, all_lines, 2.0, 4.0), nu)
    expected = np.sum(amp/(6.0 + 2j*PI*(nu - shift)))
    assert abs(decoupled - expected) < 1e-8
tneg, wneg = gauss(600, 10.0)
both = np.sum(wneg*np.exp(-R*tneg)*2*np.cos(2*PI*1.7*tneg))
at_zero = two_sided(1.7, 0.0, singlet)*R
assert abs(both - at_zero) < 1e-8

good = {n: project(lambda x, y: two_sided(x, y, all_lines), o).real
        for n, o in (("A", shift_A), ("X", shift_X))}
magn = {n: project(lambda x, y: abs(twist(x, y, all_lines)), o)
        for n, o in (("A", shift_A), ("X", shift_X))}
other_centre = project(lambda x, y: twist(x, y, all_lines), shift_A, -1).real
other_line = project(lambda x, y: twist(x, y, all_lines),
                     shift_A + J, -1).real

# Cancelling areas on the ridge of one line.
ridge_real = twist(node, node, singlet).real
positive = np.sum(weight*np.maximum(ridge_real, 0))
negative = np.sum(weight*np.minimum(ridge_real, 0))
assert abs(positive - 1/(2*PI*R)) < 1e-6
assert abs(negative + 1/(2*PI*R)) < 1e-6


# Magnitude projection of one line.
def magnitude(d):
    return project(lambda x, y: abs(twist(x, y, singlet)), d)


def magnitude_formula(d):
    b = R/(2*PI)
    s2 = d*d + 4*b*b
    return ellipk(d*d/s2)/(PI**2*np.sqrt(s2))


for d in (0.0, 0.6, 3.0, 20.0):
    assert abs(magnitude(d) - magnitude_formula(d)) < 1e-8


def absorption(d):
    return project(lambda x, y: two_sided(x, y, singlet), d).real


width_mag = 2*brentq(lambda d: magnitude(d) - magnitude(0)/2, 0.1, 20)
width_abs = 2*brentq(lambda d: absorption(d) - absorption(0)/2, 0.1, 20)
assert abs(width_abs - 2*R/PI) < 1e-6
assert width_mag > 2*width_abs
tail_mag = magnitude(20.0)/magnitude(0.0)
tail_abs = absorption(20.0)/absorption(0.0)

# Finite F1 window.
W = 25.0
window = quad(lambda x: twist(x, x, singlet).real, -W, W,
              points=[-1, 0, 1], limit=300)[0]
assert abs(window - 2*W/(R**2 + (2*PI*W)**2)) < 1e-9


# Sampled data.
def sampled_projection(data, size):
    S = np.fft.fft2(data, (size, size))
    k = np.arange(size)
    return S[k[:, None], (k[:, None] + k[None, :]) % size].sum(axis=0)


rng = np.random.default_rng(5)
noise = rng.normal(size=(20, 20)) + 1j*rng.normal(size=(20, 20))
assert np.allclose(sampled_projection(noise, 40), 40*noise[0, 0])

points, dwell = 512, 1/512
T = points*dwell
t = np.arange(points)*dwell
data = signal(t[:, None], t[None, :], all_lines, R, R)
filled = sampled_projection(data, 2*points)*dwell/(2*points)
unfilled = sampled_projection(data, points)*dwell/points
offset = filled.real.mean()
ripple = np.max(abs(filled - offset))
assert abs(offset - dwell*4) < 1e-10 and ripple < 1e-10
false_line = unfilled[int(round(shift_A*T)) % points].real
false_formula = 3*np.cos(PI*J*T)*T*np.exp(-R*T)
assert abs(false_line - false_formula) < 5*dwell

print(f"Shift of A3: {shift_A:.0f} Hz; shift of X: {shift_X:.0f} Hz")
print(f"Coupling J: {J:.0f} Hz; both decay rates: {R:.0f} 1/s")
print(f"Largest deviation, spin simulation vs line sum: {spin_error:.1e}")
print("Projection heights in s (one proton = amplitude 1):")
print(f"Phase-sensitive, largest |P| in scan: {largest:.1e} s")
print(f"Same with rates 2 and 4 1/s: {largest_unequal:.1e} s")
print(f"Double absorption at A: {good['A']:.4f} s")
print(f"Double absorption at X: {good['X']:.4f} s")
print(f"Double absorption, ratio A/X: {good['A']/good['X']:.3f}")
print(f"Magnitude at A: {magn['A']:.4f} s")
print(f"Magnitude at X: {magn['X']:.4f} s")
print(f"Magnitude, ratio A/X: {magn['A']/magn['X']:.3f}")
print(f"Other diagonal at A centre: {other_centre:.4f} s")
print(f"Other diagonal at A centre + J: {other_line:.4f} s")
print("One line of amplitude 1:")
print(f"Ridge maximum: {twist(0.0, 0.0, singlet).real:.4f} s^2")
print(f"Positive ridge area: {positive:.5f} s")
print(f"Negative ridge area: {negative:.5f} s")
print(f"Double-absorption projection height: {absorption(0.0):.4f} s")
print(f"Magnitude projection height: {magnitude(0.0):.4f} s")
print(f"Full width at half height, double absorption: {width_abs:.3f} Hz")
print(f"Full width at half height, magnitude: {width_mag:.3f} Hz")
print(f"Width ratio: {width_mag/width_abs:.2f}")
print(f"Height 20 Hz away / peak, double absorption: {tail_abs:.5f}")
print(f"Height 20 Hz away / peak, magnitude: {tail_mag:.5f}")
print(f"F1 window half-width W: {W:.0f} Hz")
print(f"Residue from finite window: {window:.5f} s")
print(f"Residue / double-absorption height: {window/absorption(0.0):.4f}")
print("Sampled A3X data:")
print(f"Points per dimension: {points}; dwell: {dwell*1e3:.4f} ms")
print(f"Acquisition time T: {T:.3f} s")
print(f"Zero-filled size per dimension: {2*points}")
print(f"Flat offset after zero filling: {offset:.6f} s")
print(f"Largest departure from flat: {ripple:.1e} s")
print(f"Height at A without zero filling, flat offset included: {false_line:.4f} s")
print(f"Wrap-around estimate of false line, measured from the offset: {false_formula:.4f} s")
print("all assertions hold")
```

It prints:

```
Shift of A3: -100 Hz; shift of X: 100 Hz
Coupling J: 7 Hz; both decay rates: 3 1/s
Largest deviation, spin simulation vs line sum: 1.4e-14
Projection heights in s (one proton = amplitude 1):
Phase-sensitive, largest |P| in scan: 7.8e-17 s
Same with rates 2 and 4 1/s: 1.1e-16 s
Double absorption at A: 0.5000 s
Double absorption at X: 0.1667 s
Double absorption, ratio A/X: 3.000
Magnitude at A: 0.4958 s
Magnitude at X: 0.1682 s
Magnitude, ratio A/X: 2.949
Other diagonal at A centre: 0.0091 s
Other diagonal at A centre + J: 0.2512 s
One line of amplitude 1:
Ridge maximum: 0.1111 s^2
Positive ridge area: 0.05305 s
Negative ridge area: -0.05305 s
Double-absorption projection height: 0.1667 s
Magnitude projection height: 0.1667 s
Full width at half height, double absorption: 1.910 Hz
Full width at half height, magnitude: 6.112 Hz
Width ratio: 3.20
Height 20 Hz away / peak, double absorption: 0.00227
Height 20 Hz away / peak, magnitude: 0.13454
F1 window half-width W: 25 Hz
Residue from finite window: 0.00203 s
Residue / double-absorption height: 0.0122
Sampled A3X data:
Points per dimension: 512; dwell: 1.9531 ms
Acquisition time T: 1.000 s
Zero-filled size per dimension: 1024
Flat offset after zero filling: 0.007812 s
Largest departure from flat: 7.6e-17 s
Height at A without zero filling, flat offset included: -0.1412 s
Wrap-around estimate of false line, measured from the offset: -0.1494 s
all assertions hold
```
